# Electron-number distribution around a moving projectile from a determinant generating function: a numerical check

```python
# RESULT UNDER TEST
# For a Slater determinant of propagated orbitals phi_i, the probability P(n)
# of finding n electrons in a region R is the coefficient of z^n in
#     G(z) = det[ O + (z-1) S ] / det O,
# S_ij = <phi_i| theta_R |phi_j>  (theta_R = 1 inside R, 0 outside),
# O_ij = <phi_i|phi_j>  (unit matrix for orthonormal orbitals).
# Two equal spin blocks give the square of the one-spin determinant.
# Example: a proton crosses a one-dimensional film; R moves with the proton.
# Internal units: hartree atomic units; lengths are entered in nm.
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.fft import fft, ifft
from scipy.linalg import expm, eigh
from pyscf import gto, scf, fci

BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
PROTON_MASS = const.physical_constants["proton-electron mass ratio"][0]
rng = np.random.default_rng(7)


def count_distribution(S, spins=1, gram=None):
    """P(n) by evaluating the determinant at roots of unity."""
    gram = np.eye(len(S)) if gram is None else gram
    size = spins * len(S) + 1
    z = np.exp(2j * np.pi * np.arange(size) / size)
    G = np.array([np.linalg.det(gram + (w - 1) * S) for w in z])
    G = (G / np.linalg.det(gram)) ** spins
    return (np.fft.fft(G) / size).real


def trial_distribution(S, spins=1):
    """P(n) by convolving independent trials with the eigenvalues of S."""
    P = np.array([1.0])
    for s in np.repeat(np.linalg.eigvalsh(S), spins):
        P = np.convolve(P, [1 - s, s])
    return P


# ---- Test A: full many-body propagation on a small lattice ---------------
SITES, NEL = 9, 3
REGION = [5, 6, 7]
configs = list(itertools.combinations(range(SITES), NEL))
index = {c: i for i, c in enumerate(configs)}


def lattice_one_body(well_position):
    h = -np.eye(SITES, k=1) - np.eye(SITES, k=-1)
    j = np.arange(SITES)
    return h - 2.0 * np.diag(np.exp(-(j - well_position) ** 2))


def lattice_many_body(h, repulsion):
    H = np.zeros((len(configs), len(configs)))
    for c, i in index.items():
        H[i, i] = sum(h[a, a] for a in c)
        H[i, i] += repulsion * sum(a + 1 in c for a in c)
        for a in c:
            for b in (a - 1, a + 1):
                if 0 <= b < SITES and b not in c:
                    # a nearest-neighbour hop keeps the order: no sign
                    new = tuple(sorted(set(c) - {a} | {b}))
                    H[index[new], i] += h[b, a]
    return H


def enumerate_counts(amplitudes):
    P = np.zeros(NEL + 1)
    for c, amp in zip(configs, amplitudes):
        P[sum(a in REGION for a in c)] += abs(amp) ** 2
    return P / P.sum()


def determinant_amplitudes(orbitals):
    return np.array([np.linalg.det(orbitals[list(c)]) for c in configs])


def lattice_run(repulsion):
    orbitals = eigh(lattice_one_body(0.0))[1][:, :NEL].astype(complex)
    state = determinant_amplitudes(orbitals)
    dt, steps = 0.2, 40
    for k in range(steps):
        h = lattice_one_body(6.0 * (k + 0.5) / steps)
        orbitals = expm(-1j * dt * h) @ orbitals
        state = expm(-1j * dt * lattice_many_body(h, repulsion)) @ state
    return orbitals, state


def one_body_matrix(state):
    psi = np.zeros((SITES,) * NEL, complex)
    for c, amp in zip(configs, state):
        for p in itertools.permutations(range(NEL)):
            sign = round(np.linalg.det(np.eye(NEL)[list(p)]))
            psi[tuple(c[q] for q in p)] = sign * amp
    psi /= np.linalg.norm(psi)
    flat = psi.reshape(SITES, -1)
    return NEL * flat @ flat.conj().T


orb, state = lattice_run(0.0)
inside = orb[REGION]
P_lattice = enumerate_counts(state)
P_lattice_det = count_distribution(inside.conj().T @ inside)
error_lattice = np.abs(P_lattice - P_lattice_det).max()
assert error_lattice < 1e-10

# With repulsion the state is no determinant: the formula must fail even
# when it is given the exact one-body density matrix; the mean survives.
_, state_int = lattice_run(3.0)
P_int = enumerate_counts(state_int)
gamma = one_body_matrix(state_int)[np.ix_(REGION, REGION)]
P_int_det = count_distribution(gamma)
n_small = np.arange(NEL + 1)
assert abs(n_small @ P_int - n_small @ P_int_det) < 1e-9
error_int = np.abs(P_int - P_int_det).max()
assert error_int > 1e-3

# Non-orthogonal orbitals, by explicit enumeration of configurations.
raw = rng.normal(size=(SITES, NEL)) + 1j * rng.normal(size=(SITES, NEL))
P_raw = enumerate_counts(determinant_amplitudes(raw))
S_raw = raw[REGION].conj().T @ raw[REGION]
P_raw_det = count_distribution(S_raw, gram=raw.conj().T @ raw)
error_raw = np.abs(P_raw - P_raw_det).max()
assert error_raw < 1e-10

# ---- Example: proton through a film of six wells -------------------------
DX_NM, HALF_BOX_NM = 0.0125, 15.0
npts = round(2 * HALF_BOX_NM / DX_NM)
x_nm = (np.arange(npts) + 0.5) * DX_NM - HALF_BOX_NM
x, dx = x_nm / BOHR_NM, DX_NM / BOHR_NM
k_grid = 2 * np.pi * np.fft.fftfreq(npts, dx)
WELLS, SPACING_NM, DEPTH_EV, WIDTH_NM = 6, 0.25, 20.0, 0.06
RADIUS_NM = 0.3
START_NM = -1.5
STOPS_NM = [0.0, 1.5, 2.5, 3.5]
LAST = STOPS_NM[-1]


def sech(u):
    return 1.0 / np.cosh(u)


centres = (np.arange(WELLS) - (WELLS - 1) / 2) * SPACING_NM
film = -DEPTH_EV / HARTREE_EV * sum(
    sech((x_nm - c) / WIDTH_NM) ** 2 for c in centres)


def static_hamiltonian(potential):
    """Sinc-function grid representation of p^2/2 + potential."""
    m = np.arange(len(potential))
    d = m[:, None] - m[None, :]
    safe = np.where(d == 0, 1, d)
    kinetic = np.where(d == 0, np.pi ** 2 / 6, (-1.0) ** d / safe ** 2)
    return kinetic / dx ** 2 + np.diag(potential)


core = np.abs(x_nm) < 3.75
levels, vectors = eigh(static_hamiltonian(film[core]),
                       subset_by_index=[0, WELLS])
assert levels[WELLS - 1] < 0
initial = np.zeros((WELLS, npts), complex)
initial[:, core] = vectors[:, :WELLS].T
proton_level = eigh(static_hamiltonian(-sech(x[core]) ** 2),
                    eigvals_only=True, subset_by_index=[0, 0])[0]
assert abs(proton_level + 0.5) < 1e-6


def propagate(energy_kev, dt_wanted=0.04):
    """Split-operator propagation; orbitals stored at each stop."""
    v = math.sqrt(2 * energy_kev * 1e3 / HARTREE_EV / PROTON_MASS)
    psi, here, stored = initial.copy(), START_NM / BOHR_NM, {}
    for stop in STOPS_NM:
        path = stop / BOHR_NM - here
        steps = math.ceil(path / v / dt_wanted)
        dt = path / v / steps
        half = np.exp(-0.25j * dt * k_grid ** 2)
        full = half ** 2
        wave = fft(psi, axis=1) * half
        for s in range(steps):
            centre = here + (s + 0.5) * v * dt
            V = film - sech(x - centre) ** 2
            wave = fft(ifft(wave, axis=1) * np.exp(-1j * dt * V), axis=1)
            wave *= full
        psi = ifft(wave * half.conj(), axis=1)
        here = stop / BOHR_NM
        stored[stop] = psi.copy()
    return v, stored


def region_matrix(psi, centre_nm, radius_nm=RADIUS_NM):
    part = psi[:, np.abs(x_nm - centre_nm) < radius_nm]
    return part.conj() @ part.T


def bound_mean(psi, centre_nm, v):
    """Mean number of electrons in the moving bound orbital, both spins."""
    u = x - centre_nm / BOHR_NM
    orbital = sech(u) * np.sqrt(dx / 2) * np.exp(1j * v * x)
    return 2 * np.sum(np.abs(psi @ orbital.conj()) ** 2)


def electron_energy(psi, potential):
    weight = np.abs(fft(psi, axis=1)) ** 2 / npts
    kinetic = np.sum(weight * k_grid ** 2) / 2
    return 2 * (kinetic + np.sum(np.abs(psi) ** 2 * potential))


energies = [10.0, 25.0, 100.0]
runs = {E: propagate(E) for E in energies}
edge_worst = 0.0
for v, stored in runs.values():
    psi = stored[LAST]
    assert np.abs(psi.conj() @ psi.T - np.eye(WELLS)).max() < 1e-8
    edge = np.abs(x_nm) > HALF_BOX_NM - 1.0
    edge_worst = max(edge_worst, 2 * np.sum(np.abs(psi[:, edge]) ** 2))
assert edge_worst < 1e-2

v25, snap = runs[25.0]
S_mid = region_matrix(snap[0.0], 0.0)
P_mid = count_distribution(S_mid, spins=2)
n = np.arange(2 * WELLS + 1)
mean_mid = n @ P_mid
var_mid = n ** 2 @ P_mid - mean_mid ** 2
assert np.abs(P_mid - trial_distribution(S_mid, 2)).max() < 1e-10
assert abs(mean_mid - 2 * np.trace(S_mid).real) < 1e-9
assert abs(var_mid - 2 * np.trace(S_mid - S_mid @ S_mid).real) < 1e-8


# ---- Test B: sample electron positions from the squared determinant ------
def sample_count(psi, mask):
    rows, count = psi.T.copy(), 0
    for _ in range(psi.shape[0]):
        total = np.cumsum(rows.real ** 2 + rows.imag ** 2)[WELLS - 1::WELLS]
        site = np.searchsorted(total, rng.random() * total[-1])
        count += mask[site]
        u = rows[site].conj() / np.linalg.norm(rows[site])
        rows = rows - np.outer(rows @ u, u.conj())
    return count


SAMPLES = 2000
mask_mid = (np.abs(x_nm) < RADIUS_NM).astype(int)
counts = [sample_count(snap[0.0], mask_mid) for _ in range(SAMPLES)]
P_sampled = np.bincount(counts, minlength=WELLS + 1) / SAMPLES
P_spin = count_distribution(S_mid)
error_sampling = np.abs(P_sampled - P_spin).max()
# five standard errors of a frequency near one half
assert error_sampling < 5 * 0.5 / math.sqrt(SAMPLES)

# ---- After exit: bound capture, free electrons, time step ----------------
exit_means = {}
for stop in STOPS_NM[1:]:
    total = 2 * np.trace(region_matrix(snap[stop], stop)).real
    exit_means[stop] = (total, bound_mean(snap[stop], stop, v25))
assert abs(exit_means[2.5][1] - exit_means[3.5][1]) < 1e-3
free = {s: t - b for s, (t, b) in exit_means.items()}
assert free[3.5] < free[1.5]

S_out = region_matrix(snap[LAST], LAST)
P_out = count_distribution(S_out, spins=2)
s_out = np.linalg.eigvalsh(S_out)[::-1]
s_bound = exit_means[LAST][1] / 2
P_bound = [(1 - s_bound) ** 2, 2 * s_bound * (1 - s_bound), s_bound ** 2]
_, coarse = propagate(25.0, 0.08)
P_coarse = count_distribution(region_matrix(coarse[LAST], LAST), spins=2)
error_step = np.abs(P_coarse - P_out).max()
assert error_step < 5e-3

# ---- Sizes of neglected effects ------------------------------------------
V_end = film - sech(x - LAST / BOHR_NM) ** 2
gain_ev = HARTREE_EV * (electron_energy(snap[LAST], V_end)
                        - electron_energy(initial, film))
in_film = np.abs(x_nm) < 1.0
missing = 2 * WELLS - 2 * np.sum(np.abs(snap[LAST][:, in_film]) ** 2)
basis = "aug-cc-pvtz"
atom = gto.M(atom="H", basis=basis, spin=1, verbose=0)
anion = gto.M(atom="H", basis=basis, charge=-1, spin=0, verbose=0)
e_atom = scf.UHF(atom).run().e_tot
e_anion = fci.FCI(scf.RHF(anion).run()).kernel()[0]
affinity_ev = (e_atom - e_anion) * HARTREE_EV
kT_ev = const.k * 300 / const.e
gap_ev = (levels[WELLS] - levels[WELLS - 1]) * HARTREE_EV
hole_ev = HARTREE_EV * BOHR_NM / 1.0
SI_LATTICE_NM = 0.543  # rough typical value
si_line = 32 / SI_LATTICE_NM ** 3 * np.pi * BOHR_NM ** 2
model_line = 2 / SPACING_NM


def row(values):
    return " ".join(f"{p:.4f}" for p in values)


print("Lattice, many-body P(0..3):", row(P_lattice))
print("Lattice, determinant P(0..3):", row(P_lattice_det))
print(f"Lattice, largest difference: {error_lattice:.1e}")
print("With repulsion, many-body P(0..3):", row(P_int))
print("With repulsion, formula P(0..3):", row(P_int_det))
print(f"Non-orthogonal orbitals, largest difference: {error_raw:.1e}")
print(f"Film: {WELLS} wells, {2 * WELLS} electrons, "
      f"spacing {SPACING_NM} nm")
print(f"Film well: depth {DEPTH_EV} eV, width {WIDTH_NM} nm")
print(f"Film levels, lowest and highest filled: "
      f"{levels[0] * HARTREE_EV:.2f}, "
      f"{levels[WELLS - 1] * HARTREE_EV:.2f} eV")
print(f"Proton well: depth {HARTREE_EV:.2f} eV, width {BOHR_NM:.4f} nm, "
      f"level {proton_level * HARTREE_EV:.2f} eV")
print(f"Region half-width: {RADIUS_NM} nm; proton start {START_NM} nm")
print(f"Proton speed at 25 keV: {v25:.4f} a.u.")
print("Mid-film, 25 keV, eigenvalues of S per spin:",
      row(np.linalg.eigvalsh(S_mid)[::-1]))
print("Mid-film P(0..6):", row(P_mid[:7]))
print("Mid-film P(7..12):", row(P_mid[7:]))
print(f"Mid-film mean {mean_mid:.4f}, variance {var_mid:.4f} electrons")
print("Mid-film one spin, determinant P(0..6):", row(P_spin))
print(f"Mid-film one spin, {SAMPLES} samples P(0..6):", row(P_sampled))
for stop, (total, bound) in exit_means.items():
    print(f"25 keV, proton at {stop} nm: mean in region {total:.4f}, "
          f"bound {bound:.4f}, difference {total - bound:.4f}")
print("25 keV at 3.5 nm, two largest eigenvalues of S:", row(s_out[:2]))
print("25 keV at 3.5 nm, bound orbital only P(0..2):", row(P_bound))
for E in energies:
    v, stored = runs[E]
    P = count_distribution(region_matrix(stored[LAST], LAST), spins=2)
    print(f"{E:.0f} keV at 3.5 nm: P(0) {P[0]:.4f}, P(1) {P[1]:.4f}, "
          f"P(2) {P[2]:.4f}, P(3 or more) {P[3:].sum():.4f}, "
          f"bound mean {bound_mean(stored[LAST], LAST, v):.4f}")
for radius in (0.2, 0.4):
    P = count_distribution(region_matrix(snap[LAST], LAST, radius), 2)
    print(f"25 keV, half-width {radius} nm, P(0..2):", row(P[:3]))
print(f"Change of P when time step is doubled: {error_step:.1e}")
print(f"Most electrons within 1 nm of box ends: {edge_worst:.1e}")
print(f"H- electron affinity (FCI, {basis}): {affinity_ev:.3f} eV")
print(f"Energy given to electrons at 25 keV: {gain_ev:.1f} eV")
print(f"Relative loss of proton speed: {gain_ev / 25e3 / 2:.1e}")
print(f"Electrons missing from film (|x| < 1 nm): {missing:.3f}")
print(f"Coulomb energy of one hole at 1 nm: {hole_ev:.2f} eV")
print(f"Thermal energy at 300 K: {kT_ev:.4f} eV; "
      f"gap to lowest empty level in 7.5 nm box: {gap_ev:.2f} eV")
print(f"Electrons on path: model {model_line:.1f} per nm; silicon valence "
      f"within one bohr {si_line:.2f} per nm (rough)")
print("PASS")
```

Output:

```
Lattice, many-body P(0..3): 0.1110 0.4931 0.3874 0.0085
Lattice, determinant P(0..3): 0.1110 0.4931 0.3874 0.0085
Lattice, largest difference: 8.9e-16
With repulsion, many-body P(0..3): 0.0647 0.6331 0.3014 0.0008
With repulsion, formula P(0..3): 0.1493 0.4947 0.3243 0.0317
Non-orthogonal orbitals, largest difference: 3.3e-16
Film: 6 wells, 12 electrons, spacing 0.25 nm
Film well: depth 20.0 eV, width 0.06 nm
Film levels, lowest and highest filled: -11.03, -8.57 eV
Proton well: depth 27.21 eV, width 0.0529 nm, level -13.61 eV
Region half-width: 0.3 nm; proton start -1.5 nm
Proton speed at 25 keV: 1.0004 a.u.
Mid-film, 25 keV, eigenvalues of S per spin: 0.9971 0.9804 0.5898 0.1440 0.0766 0.0000
Mid-film P(0..6): 0.0000 0.0000 0.0001 0.0048 0.1163 0.3560 0.3680
Mid-film P(7..12): 0.1323 0.0210 0.0015 0.0000 0.0000 0.0000
Mid-film mean 5.5758, variance 0.9163 electrons
Mid-film one spin, determinant P(0..6): 0.0000 0.0073 0.3292 0.5380 0.1191 0.0064 0.0000
Mid-film one spin, 2000 samples P(0..6): 0.0000 0.0090 0.3405 0.5145 0.1285 0.0075 0.0000
25 keV, proton at 1.5 nm: mean in region 1.7934, bound 1.7186, difference 0.0747
25 keV, proton at 2.5 nm: mean in region 1.7466, bound 1.7186, difference 0.0280
25 keV, proton at 3.5 nm: mean in region 1.7352, bound 1.7186, difference 0.0166
25 keV at 3.5 nm, two largest eigenvalues of S: 0.8622 0.0054
25 keV at 3.5 nm, bound orbital only P(0..2): 0.0198 0.2418 0.7384
10 keV at 3.5 nm: P(0) 0.0008, P(1) 0.0558, P(2) 0.9371, P(3 or more) 0.0063, bound mean 1.9381
25 keV at 3.5 nm: P(0) 0.0188, P(1) 0.2353, P(2) 0.7378, P(3 or more) 0.0081, bound mean 1.7186
100 keV at 3.5 nm: P(0) 0.8383, P(1) 0.1543, P(2) 0.0074, P(3 or more) 0.0000, bound mean 0.1643
25 keV, half-width 0.2 nm, P(0..2): 0.0195 0.2395 0.7363
25 keV, half-width 0.4 nm, P(0..2): 0.0184 0.2324 0.7374
Change of P when time step is doubled: 3.5e-05
Most electrons within 1 nm of box ends: 1.2e-07
H- electron affinity (FCI, aug-cc-pvtz): 0.728 eV
Energy given to electrons at 25 keV: 29.3 eV
Relative loss of proton speed: 5.9e-04
Electrons missing from film (|x| < 1 nm): 2.370
Coulomb energy of one hole at 1 nm: 1.44 eV
Thermal energy at 300 K: 0.0259 eV; gap to lowest empty level in 7.5 nm box: 8.61 eV
Electrons on path: model 8.0 per nm; silicon valence within one bohr 1.76 per nm (rough)
PASS
```
